## Logarithmic compression of a rough stacked pad

### Premises and conventions

A flat, rigid wafer is pressed against a hard pad, which is bonded to a soft foam subpad on a rigid platen. Pressure $p$ is the normal force divided by the nominal wafer area, and compression counts as positive. The derivation rests on the following premises.

1. The load is static and normal. The asperities carry all of it, and the slurry pressure equals the ambient pressure.
2. Asperity summits stand at heights $z\ge 0$ above a reference plane fixed to the top face of the hard pad. There are $\eta$ summits per unit area, and their heights have the exponential probability density
$$\phi(z)=\frac{1}{s}\,e^{-z/s},\qquad z\ge 0 .$$
3. Each summit is an elastic cap of radius $R$ that obeys Hertz's law for frictionless contact. Pushed down by $\delta$, it exerts the force
$$f(\delta)=\tfrac43 E^*R^{1/2}\delta^{3/2},\qquad E^*=\frac{E_1}{1-\nu_1^2},$$
where $E_1$ and $\nu_1$ are Young's modulus and Poisson's ratio of the hard pad. The summits act independently of one another.
4. Beneath the asperities, the averaged load acts as a uniform pressure $p$. The hard pad (unloaded thickness $H_1$) and the foam (unloaded thickness $H_2$) are linearly elastic, deform by small strains and do not strain laterally. Their weight and the thickness of the bond are set to zero.

### The asperity layer

Let $d\ge 0$ be the distance from the reference plane to the wafer. A summit touches the wafer if $z>d$, and it is then pushed down by $\delta=z-d$. Summing the forces per unit area gives

$$p=\eta\int_d^\infty f(z-d)\,\frac{e^{-z/s}}{s}\,dz .$$

The substitution $z=d+\delta$ takes the separation out of the integral:

$$p=\eta\,e^{-d/s}\int_0^\infty f(\delta)\,\frac{e^{-\delta/s}}{s}\,d\delta .$$

With Hertz's law the remaining integral is

$$\frac{4E^*R^{1/2}}{3s}\int_0^\infty \delta^{3/2}e^{-\delta/s}\,d\delta
=\frac43E^*R^{1/2}s^{3/2}\,\Gamma\!\left(\tfrac52\right)
=\sqrt\pi\,E^*R^{1/2}s^{3/2},$$

because $\Gamma(5/2)=3\sqrt\pi/4$. Hence

$$p=P\,e^{-d/s},\qquad P=\sqrt\pi\,\eta E^*R^{1/2}s^{3/2},$$

and, solved for the separation,

$$d(p)=s\ln\frac{P}{p},\qquad 0<p\le P .$$

The upper bound on $p$ expresses the premise $d\ge0$.

The logarithm has a simple origin. The number of touching summits per unit area is

$$n=\eta\int_d^\infty\phi(z)\,dz=\eta\,e^{-d/s}=\eta\,\frac{p}{P}.$$

The mean force per touching summit, $p/n=P/\eta$, is therefore independent of pressure. A higher load is carried by proportionally more contacts, and each decrease of $d$ by $s$ multiplies their number by $e$.

The force law enters $P$ but not the slope $dd/d\ln p=-s$. Any other nonnegative law $f(\delta)$, common to all summits and with a finite, positive integral, gives the same logarithm with another $P$.

### The two solid layers

Let $\sigma_z=p$ be the vertical compressive stress in a layer with constants $E$ and $\nu$, and let $\sigma_x=\sigma_y$ be the lateral stresses. Zero lateral strain requires

$$0=\frac{1}{E}\left[\sigma_x-\nu(\sigma_x+p)\right]
\quad\Longrightarrow\quad \sigma_x=\frac{\nu}{1-\nu}\,p .$$

The vertical strain is then

$$\varepsilon_z=\frac{1}{E}\left(p-2\nu\sigma_x\right)
=\frac{p}{E}\,\frac{1-\nu-2\nu^2}{1-\nu}
=\frac{p}{M},\qquad
M=\frac{E(1-\nu)}{(1+\nu)(1-2\nu)},$$

where $1-\nu-2\nu^2=(1+\nu)(1-2\nu)$ was used. The modulus $M$ is the compression modulus at zero lateral strain.

Vertical equilibrium gives both layers the same pressure $p$. They shorten by $pH_1/M_1$ and $pH_2/M_2$, so the compliance of the solid stack, defined as shortening per unit pressure, is

$$C=\frac{H_1}{M_1}+\frac{H_2}{M_2}.$$

With $H=H_1+H_2$ and an effective modulus $M$ defined by $H/M=C$, the stack acts as one layer.

### The series law

The height of the wafer surface above the platen is the sum of the separation and the two compressed thicknesses:

$$D(p)=s\ln\frac{P}{p}+H_1+H_2-Cp .$$

Let $u=D(p_0)-D(p)$ be the approach of wafer and platen when the pressure changes from $p_0>0$ to $p$. The unloaded thicknesses and $P$ cancel, which leaves

$$\boxed{\,u=s\ln\frac{p}{p_0}+(p-p_0)\,C
=s\ln\frac{p}{p_0}+(p-p_0)\frac{H}{M}\,}$$

for $0<p_0,p\le P$. A positive reference pressure is needed because the exponential height distribution has no highest summit: $u\to\infty$ as $p_0\to0$ at fixed $p$.

### Crossover pressure

Differentiation gives the compliance at pressure $p$,

$$\frac{du}{dp}=\frac{s}{p}+C .$$

The first term belongs to the asperities and the second to the solid layers. They are equal at

$$p_c=\frac{s}{C}=\frac{sM}{H}.$$

For $p<p_c$ the asperities supply the larger part of the compliance; for $p>p_c$ the solid layers do. The asperity fraction is

$$\frac{s/p}{s/p+C}=\frac{1}{1+p/p_c}.$$

For the stack, division of $C$ by $s$ yields

$$\frac1{p_c}=\frac{H_1}{sM_1}+\frac{H_2}{sM_2},$$

so adding a subpad lowers the crossover pressure.

A finite pressure step needs a separate criterion. The ratio of the asperity part of $u$ to the solid part is

$$\frac{s\ln(p/p_0)}{C(p-p_0)}=\frac{p_c}{p_L},\qquad
p_L=\frac{p-p_0}{\ln(p/p_0)} .$$

Since $1/p_L$ is the average of $1/q$ over pressures $q$ between $p_0$ and $p$, the logarithmic mean $p_L$ lies between the two end pressures. The asperities supply the larger part of the whole step if $p_L<p_c$, even when the final pressure exceeds $p_c$.

The law can also be inverted. Dividing by $s$, exponentiating and multiplying by $(p_0/p_c)e^{p_0/p_c}$ gives

$$\frac{p}{p_c}\,e^{p/p_c}=\frac{p_0}{p_c}\,e^{p_0/p_c+u/s}.$$

The right side is positive, so the principal branch $W$ of the Lambert function, defined by $W(x)e^{W(x)}=x$, yields

$$p=p_c\,W\!\left(\frac{p_0}{p_c}\,e^{p_0/p_c+u/s}\right).$$

### Numerical illustration: hard pad on foam

Consider a model stack with a hard pad of thickness 1.3 mm and a foam subpad of thickness 1.3 mm. The pressure rises from $p_0=$ 7 kPa to $p=$ 35 kPa. The assumed model parameters are:

| Assumed parameter | Value |
|---|---:|
| Height scale $s$ | 5 µm |
| Summit density $\eta$ | 100 mm⁻² |
| Summit radius $R$ | 50 µm |
| Hard-pad Young's modulus $E_1$ | 300 MPa |
| Hard-pad Poisson's ratio $\nu_1$ | 0.3 |
| Foam compression modulus $M_2$ | 5 MPa |

The hard pad has $M_1=$ 404 MPa and $E^*=$ 330 MPa. The pressure scale of the asperity layer is $P=$ 4.62 MPa, which exceeds both applied pressures, so the condition $d>0$ holds. At the higher pressure the separation is $d=$ 24.4 µm.

The hard pad contributes 0.00322 µm/kPa to the solid compliance and the foam 0.260 µm/kPa. Their sum is $C=$ 0.263 µm/kPa, and the crossover pressure is

$p_c=s/C=$ 19.0 kPa.

The two parts of the approach are

- asperities: $s\ln(p/p_0)=$ 8.05 µm;
- solid layers: $(p-p_0)C=$ 7.37 µm.

The total is $u=$ 15.4 µm. The asperity fraction of the compliance falls from 73.1 % at $p_0$ to 35.2 % at $p$, as the pressure passes through $p_c$. The asperities still supply the larger part of the whole step, because $p_L=$ 17.4 kPa lies below $p_c$.

For the same hard pad mounted directly on the platen, $C=H_1/M_1$ and the crossover pressure is 1550 kPa. Both applied pressures then lie below it. In this model the foam thus moves the upper applied pressure from the asperity-dominated range to the range dominated by the solid layers.